# Forward and reverse currents in a MOS channel with graded threshold: test program

```python
# RESULT UNDER TEST: a MOS channel made of two sections with unequal thresholds
# has one common conductance at vanishing drain bias, whichever end is the source,
# but, in the ideal long-channel model, a larger current at finite bias when the
# high-threshold section is at the source. In that model the difference vanishes
# when the section charges are proportional. Shortening by drain depletion, left
# out of the gate sweep, can reverse the sign at low gate voltage in this device.
# Symbols: V = electron quasi-Fermi potential (V), q = inversion charge divided by
# 2 n UT COX, UT = kT/e, n = slope factor, flux = (mu W/L) * integral of charge
# from V to infinity. "Forward" = high-threshold section at the source.
# SI units inside; engineering units in the printed output.
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import wrightomega

Section = namedtuple("Section", "vt length n mu")
T = 300.0
UT = sc.k * T / sc.e
TOX, WIDTH, SLOPE, MU = 10e-9, 10e-6, 1.3, 500e-4
EPS_OX, EPS_SI = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
COX = EPS_OX / TOX
VG, VD = 1.5, 1.5
high = Section(0.7, 2e-6, SLOPE, MU)
low = Section(0.3, 2e-6, SLOPE, MU)
LTOT = high.length + low.length


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def pinch(sec, vg=VG):
    return (vg - sec.vt) / sec.n


def qnorm(sec, v, vg=VG, ut=UT):
    return wrightomega((pinch(sec, vg) - v) / ut + np.log(2.0)) / 2


def charge(sec, v, vg=VG, ut=UT):
    return 2 * sec.n * ut * COX * qnorm(sec, v, vg, ut)


def flux(sec, v, vg=VG, ut=UT):
    q = qnorm(sec, v, vg, ut)
    return sec.mu * WIDTH / sec.length * 2 * sec.n * ut**2 * COX * (q * q + q)


def current(first, second, vd=VD, vg=VG, ut=UT):
    """Source at the outer end of 'first'; returns current, junction potential."""
    def mismatch(v):
        return (flux(first, 0.0, vg, ut) - flux(first, v, vg, ut)
                - flux(second, v, vg, ut) + flux(second, vd, vg, ut))
    mid = brentq(mismatch, 0.0, vd, xtol=1e-17, rtol=1e-15)
    if flux(first, 0.0, vg, ut) < flux(second, 0.0, vg, ut):
        return flux(first, 0.0, vg, ut) - flux(first, mid, vg, ut), mid
    return flux(second, mid, vg, ut) - flux(second, vd, vg, ut), mid


# --- closed charge integral against quadrature of the charge
for sec in (high, low):
    for v0 in (0.0, 0.4, 0.8):
        area = quad(lambda v: charge(sec, v), v0, 2.5, epsabs=1e-14,
                    epsrel=1e-10, limit=200)[0]
        closed = (flux(sec, v0) - flux(sec, 2.5)) * sec.length / (sec.mu * WIDTH)
        assert abs(area / closed - 1) < 1e-6

i_f, mid_f = current(high, low)
i_r, mid_r = current(low, high)
for pair, ref in (((high, low), i_f), ((low, high), i_r)):
    assert abs(current(*pair, vd=3.0)[0] / ref - 1) < 1e-6   # truly saturated


# --- independent road: drift plus diffusion of the charge through a smooth
# threshold profile, integrated from drain (x=1) to source (x=0)
def drift_diffusion(q_source, q_drain, slope, breaks):
    def miss(i):
        y = q_drain
        for a, b in zip(breaks[:-1], breaks[1:]):
            sol = solve_ivp(lambda x, u: (u * slope(x) - i) / (1 + 2 * u), (a, b),
                            [y], method="DOP853", rtol=1e-10, atol=1e-13,
                            max_step=abs(b - a) / 20)
            assert sol.success
            y = sol.y[0, -1]
        return y - q_source
    return brentq(miss, 0.0, 4 * (q_source**2 + q_source), xtol=1e-11, rtol=1e-12)


I_SCALE = MU * WIDTH * 2 * SLOPE * UT**2 * COX / LTOT


def smooth_step(first, second, w, breaks):
    jump = (pinch(second) - pinch(first)) / UT
    def slope(x):
        z = min(abs(x - first.length / LTOT) / w, 40.0)
        return jump / (2 * w * np.cosh(z)**2)
    return I_SCALE * drift_diffusion(qnorm(first, 0.0), qnorm(second, VD),
                                     slope, breaks)


w = 5e-4
cuts = [1.0, 0.5 + 20 * w, 0.5 - 20 * w, 0.0]
dd_f = smooth_step(high, low, w, cuts)
dd_r = smooth_step(low, high, w, cuts)
assert abs(dd_f / i_f - 1) < 5e-3 and abs(dd_r / i_r - 1) < 5e-3

# --- common conductance and first difference between the directions
r_high, r_low = [s.length / (s.mu * WIDTH * charge(s, 0.0)) for s in (high, low)]
g0 = 1 / (r_high + r_low)
share = r_high * g0
lam_high, lam_low = [-1 / (UT * (1 + 2 * qnorm(s, 0.0))) for s in (high, low)]
for s, lam in ((high, lam_high), (low, lam_low)):
    h = 1e-5
    numeric = (np.log(charge(s, h)) - np.log(charge(s, -h))) / (2 * h)
    assert abs(numeric / lam - 1) < 1e-5
asym = share * (1 - share) * (lam_low - lam_high)
tiny = 1e-3
f_tiny, r_tiny = current(high, low, tiny)[0], current(low, high, tiny)[0]
assert abs(f_tiny / tiny / g0 - 1) < 2e-3 and abs(r_tiny / tiny / g0 - 1) < 2e-3
assert abs((f_tiny - r_tiny) / (g0 * asym * tiny**2) - 1) < 1e-2

# --- sign of the difference for random two-section devices at any bias
rng = np.random.default_rng(4)
for _ in range(300):
    vts = np.sort(rng.uniform(0.1, 1.2, 2))
    lens, mus = rng.uniform(0.3e-6, 5e-6, 2), rng.uniform(0.01, 0.08, 2)
    a = Section(vts[1], lens[0], SLOPE, mus[0])
    b = Section(vts[0], lens[1], SLOPE, mus[1])
    gate, drain = rng.uniform(0.0, 3.0), rng.uniform(0.02, 3.0)
    assert (current(a, b, drain, gate)[0]
            >= current(b, a, drain, gate)[0] * (1 - 1e-9))

# --- proportional charges: no asymmetry
other = Section(low.vt, 0.7e-6, SLOPE, 0.3 * MU)
assert abs(current(low, other)[0] / current(other, low)[0] - 1) < 1e-9
weak = current(high, low, 3.0, 0.0)[0] / current(low, high, 3.0, 0.0)[0]
assert abs(weak - 1) < 1e-3


# --- strong-inversion closed form, reached by the charge model as UT goes to 0
def square_law(g_source, g_drain):
    root = np.sqrt((g_source + g_drain)**2 - 2 * g_drain**2)
    beta = MU * COX * WIDTH / high.length
    return beta / (8 * SLOPE) * (g_drain - g_source + root)**2


sq_f = square_law(VG - high.vt, VG - low.vt)
sq_r = square_law(VG - low.vt, VG - high.vt)
assert abs(current(high, low, ut=1e-5)[0] / sq_f - 1) < 1e-3
assert abs(current(low, high, ut=1e-5)[0] / sq_r - 1) < 1e-3

# --- continuous linear grading between the same two thresholds
ramp = (pinch(low) - pinch(high)) / UT


def linear_grade(first, second, vd):
    sign = 1.0 if first.vt > second.vt else -1.0
    return I_SCALE * drift_diffusion(qnorm(first, 0.0), qnorm(second, vd),
                                     lambda x: sign * ramp, [1.0, 0.0])


x = np.linspace(0, 1, 4001)
q_x = wrightomega(pinch(high) / UT + ramp * x + np.log(2.0)) / 2
res = cumulative_trapezoid(1 / q_x, x, initial=0)
s_x = res / res[-1]
moment = trapezoid(-(2 * s_x - 1) / (UT * (1 + 2 * q_x)), s_x)
g_lin = I_SCALE / UT / res[-1]
dv = 4e-3
lin_small_f, lin_small_r = linear_grade(high, low, dv), linear_grade(low, high, dv)
assert abs((lin_small_f - lin_small_r) / (g_lin * moment * dv**2) - 1) < 2e-2
assert abs((lin_small_f + lin_small_r) / (2 * g_lin * dv) - 1) < 1e-2
lin_f, lin_r = linear_grade(high, low, VD), linear_grade(low, high, VD)
assert lin_f > lin_r


# --- neglected effects, sized for this device
def velocity_limited(first, second, vsat):
    """Largest current that a velocity mu E/(1+mu E/vsat) can sustain."""
    def sustainable(i):
        v = 0.0
        for sec in (first, second):
            q = i / (WIDTH * vsat * 2 * sec.n * UT * COX)
            v_end = pinch(sec) - UT * (2 * q + np.log(q))
            def excess(u):
                return (flux(sec, v) - flux(sec, u)
                        - i * sec.mu * (u - v) / (vsat * sec.length) - i)
            if v_end <= v or excess(v_end) < 0:
                return False
            v = brentq(excess, v, v_end)
        return True
    lo, hi = 1e-9, 2 * flux(first, 0.0)
    for _ in range(50):
        trial = (lo + hi) / 2
        lo, hi = (trial, hi) if sustainable(trial) else (lo, trial)
    return lo


assert abs(velocity_limited(high, low, 1e11) / i_f - 1) < 1e-4
assert abs(velocity_limited(low, high, 1e11) / i_r - 1) < 1e-4
VSAT = 1e5
vs_f, vs_r = velocity_limited(high, low, VSAT), velocity_limited(low, high, VSAT)

NI = 1e16                                  # rough intrinsic density, m^-3


def fermi(dop):
    return UT * np.log(dop / NI)


def depletion_charge(dop):
    return np.sqrt(2 * sc.e * EPS_SI * dop * 2 * fermi(dop))


def threshold_part(dop):                   # doping-dependent part, n+ gate
    return fermi(dop) + depletion_charge(dop) / COX


def doped_slope(dop):
    return 1 + depletion_charge(dop) / COX / (4 * fermi(dop))


dop_low = 1e23
dop_high = brentq(lambda d: threshold_part(d) - threshold_part(dop_low)
                  - (high.vt - low.vt), dop_low, 1e25)
n_high, n_low = doped_slope(dop_high), doped_slope(dop_low)
hn, ln = high._replace(n=n_high), low._replace(n=n_low)
n_f, n_r = current(hn, ln)[0], current(ln, hn)[0]


def field_mobility(sec, dop):              # rough universal electron mobility
    field = (depletion_charge(dop) + charge(sec, 0.0) / 2) / EPS_SI
    return 670e-4 / (1 + (field / 0.67e8)**1.6)


hm = high._replace(mu=field_mobility(high, dop_high))
lm = low._replace(mu=field_mobility(low, dop_low))
m_f, m_r = current(hm, lm)[0], current(lm, hm)[0]


def shortened(sec, dop):
    cut = np.sqrt(2 * EPS_SI * (VD - pinch(sec)) / (sc.e * dop))
    return sec._replace(length=sec.length - cut)


p_f = current(high, shortened(low, dop_low))[0]
p_r = current(low, shortened(high, dop_high))[0]
smear_f = smooth_step(high, low, 0.05, [1.0, 0.0])
smear_r = smooth_step(low, high, 0.05, [1.0, 0.0])
hot_ut = sc.k * 400 / sc.e                 # thresholds fall by a rough 1 mV/K
hh, lh = high._replace(vt=high.vt - 0.1), low._replace(vt=low.vt - 0.1)
hot = current(hh, lh, ut=hot_ut)[0] / current(lh, hh, ut=hot_ut)[0]
sheet = charge(low, 0.0) / sc.e
dos = 2 * 0.19 * sc.m_e * sc.k * T / (np.pi * sc.hbar**2)
einstein = (sheet / dos) / (1 - np.exp(-sheet / dos))
diffusion = 1 / (1 + qnorm(low, 0.0))
depth_loss = 1.5e-9 * EPS_OX / EPS_SI / TOX
x_dep = depletion_charge(dop_high) / (sc.e * dop_high)
scale = np.sqrt(EPS_SI / EPS_OX * TOX * x_dep)
ox_drop = max(charge(s, 0.0) + depletion_charge(d)
              for s, d in ((high, dop_high), (low, dop_low))) / COX
barrier = 3.1
wkb = (4 * np.sqrt(2 * 0.42 * sc.m_e * sc.e) / (3 * sc.hbar * ox_drop / TOX)
       * (barrier**1.5 - (barrier - ox_drop)**1.5))

# --- printed record
print(f"Temperature {T:.0f} K; thermal voltage {UT*1e3:.3f} mV")
print(f"Oxide {TOX*1e9:.0f} nm; capacitance {COX*1e2:.4f} uF/cm2")
print(f"Width {WIDTH*1e6:.0f} um; section lengths {high.length*1e6:.0f}, "
      f"{low.length*1e6:.0f} um")
print(f"Mobility {MU*1e4:.0f} cm2/Vs; slope factor {SLOPE}")
print(f"Thresholds high {high.vt}, low {low.vt} V; gate {VG}, drain {VD} V")
print(f"Pinch-off potentials high {pinch(high):.4f}, low {pinch(low):.4f} V")
print(f"q at V=0: high {qnorm(high, 0.0):.3f}, low {qnorm(low, 0.0):.3f}")
print(f"Charge at V=0: high {charge(high, 0.0)*1e2:.4f}, "
      f"low {charge(low, 0.0)*1e2:.4f} uC/cm2")
print(f"Zero-bias resistances: high {r_high:.1f}, low {r_low:.1f} ohm")
show("Common zero-bias conductance", g0 * 1e6, "uS", ".3f")
show("High-section share of resistance", share)
print(f"dlnQ/dV at V=0: high {lam_high:.4f}, low {lam_low:.4f} 1/V")
show("Relative current difference per volt, V->0", asym, "1/V", ".5f")
for v in (0.001, 0.01, 0.1):
    a, b = current(high, low, v)[0] / v, current(low, high, v)[0] / v
    print(f"I/V at {v*1e3:.0f} mV: forward {a*1e6:.3f}, reverse {b*1e6:.3f} uS")
show("Forward saturation current", i_f * 1e6, "uA", ".2f")
show("Reverse saturation current", i_r * 1e6, "uA", ".2f")
show("Saturation ratio forward/reverse", i_f / i_r)
print(f"Junction potential: forward {mid_f:.4f}, reverse {mid_r:.4f} V")
print(f"High-section charge at its source-side end: forward "
      f"{charge(high, 0.0)*1e2:.4f}, reverse {charge(high, mid_r)*1e2:.4f} uC/cm2")
print(f"Charge at junction, forward: high side {charge(high, mid_f)*1e2:.4f}, "
      f"low side {charge(low, mid_f)*1e2:.4f} uC/cm2")
print(f"Drift-diffusion check: forward {dd_f*1e6:.2f}, reverse {dd_r*1e6:.2f} uA")
print(f"Square law: forward {sq_f*1e6:.2f}, reverse {sq_r*1e6:.2f} uA, "
      f"ratio {sq_f/sq_r:.4f}")
q1, q2 = qnorm(high, 0.0), qnorm(low, 0.0)
show("False zero-bias current of end-charge formula",
     I_SCALE * (q1**2 + q1 - q2**2 - q2) * 1e6, "uA", ".2f")
for gate in (0.0, 0.3, 0.5, 0.7, 0.9, 1.1, 1.5, 3.0):
    rat = current(high, low, 3.0, gate)[0] / current(low, high, 3.0, gate)[0]
    show(f"Saturation ratio at gate {gate:.1f} V, drain 3 V", rat, "", ".5f")
print(f"Linear grading: forward {lin_f*1e6:.2f}, reverse {lin_r*1e6:.2f} uA, "
      f"ratio {lin_f/lin_r:.4f}")
show("Linear grading, zero-bias conductance", g_lin * 1e6, "uS", ".3f")
print("Neglected effects, rough sizes (forward uA, reverse uA, ratio):")
for name, a, b in (("Velocity limit 1e7 cm/s", vs_f, vs_r),
                   ("Doping-dependent slope factor", n_f, n_r),
                   ("Field-dependent mobility", m_f, m_r),
                   ("Pinch-off shortening", p_f, p_r),
                   ("Step smeared, tanh scale 0.2 um", smear_f, smear_r)):
    print(f"  {name}: {a*1e6:.2f}, {b*1e6:.2f}, {a/b:.4f}")
print(f"Doping high {dop_high*1e-6:.2e}, low {dop_low*1e-6:.2e} cm-3; "
      f"slope factors {n_high:.3f}, {n_low:.3f}")
print(f"Mobilities at source bias: high {hm.mu*1e4:.0f}, "
      f"low {lm.mu*1e4:.0f} cm2/Vs")
show("Saturation ratio at 400 K", hot)
print(f"Degeneracy: sheet density {sheet*1e-4:.2e} cm-2, Einstein factor "
      f"{einstein:.3f}")
print(f"Diffusion share {diffusion*100:.1f} %, Einstein factor alone would add about "
      f"{diffusion*(einstein-1)*100:.1f} %")
show("Capacitance loss for 1.5 nm charge depth", depth_loss * 100, "%", ".1f")
print(f"Reverse drain end: excess drop {VD-pinch(high):.3f} V over "
      f"{scale*1e9:.0f} nm, field {(VD-pinch(high))/scale*1e-8:.2f} MV/cm")
print(f"Oxide field {ox_drop/TOX*1e-8:.2f} MV/cm; log10 tunnel transmission "
      f"{-wkb/np.log(10):.1f}")
print("success")
```

It prints:

```
Temperature 300 K; thermal voltage 25.852 mV
Oxide 10 nm; capacitance 0.3453 uF/cm2
Width 10 um; section lengths 2, 2 um
Mobility 500 cm2/Vs; slope factor 1.3
Thresholds high 0.7, low 0.3 V; gate 1.5, drain 1.5 V
Pinch-off potentials high 0.6154, low 0.9231 V
q at V=0: high 10.716, low 16.453
Charge at V=0: high 0.2487, low 0.3819 uC/cm2
Zero-bias resistances: high 1608.2, low 1047.5 ohm
Common zero-bias conductance: 376.555 uS
High-section share of resistance: 0.6056
dlnQ/dV at V=0: high -1.7244, low -1.1409 1/V
Relative current difference per volt, V->0: 0.13937 1/V
I/V at 1 mV: forward 376.300, reverse 376.247 uS
I/V at 10 mV: forward 374.006, reverse 373.478 uS
I/V at 100 mV: forward 351.220, reverse 345.679 uS
Forward saturation current: 155.90 uA
Reverse saturation current: 115.93 uA
Saturation ratio forward/reverse: 1.3448
Junction potential: forward 0.3624, reverse 0.1312 V
High-section charge at its source-side end: forward 0.2487, reverse 0.1928 uC/cm2
Charge at junction, forward: high side 0.0970, low side 0.2253 uC/cm2
Drift-diffusion check: forward 155.92, reverse 115.94 uA
Square law: forward 176.53, reverse 129.54 uA, ratio 1.3627
False zero-bias current of end-charge formula: -121.20 uA
Saturation ratio at gate 0.0 V, drain 3 V: 1.00000
Saturation ratio at gate 0.3 V, drain 3 V: 1.00001
Saturation ratio at gate 0.5 V, drain 3 V: 1.00102
Saturation ratio at gate 0.7 V, drain 3 V: 1.08099
Saturation ratio at gate 0.9 V, drain 3 V: 1.30303
Saturation ratio at gate 1.1 V, drain 3 V: 1.42973
Saturation ratio at gate 1.5 V, drain 3 V: 1.34475
Saturation ratio at gate 3.0 V, drain 3 V: 1.14045
Linear grading: forward 161.73, reverse 125.35 uA, ratio 1.2902
Linear grading, zero-bias conductance: 387.982 uS
Neglected effects, rough sizes (forward uA, reverse uA, ratio):
  Velocity limit 1e7 cm/s: 140.91, 105.97, 1.3297
  Doping-dependent slope factor: 148.76, 102.19, 1.4558
  Field-dependent mobility: 147.50, 110.28, 1.3375
  Pinch-off shortening: 157.94, 118.24, 1.3357
  Step smeared, tanh scale 0.2 um: 158.02, 116.75, 1.3536
Doping high 2.94e+17, low 1.00e+17 cm-3; slope factors 1.480, 1.289
Mobilities at source bias: high 463, low 498 cm2/Vs
Saturation ratio at 400 K: 1.3092
Degeneracy: sheet density 2.38e+12 cm-2, Einstein factor 1.318
Diffusion share 5.7 %, Einstein factor alone would add about 1.8 %
Capacitance loss for 1.5 nm charge depth: 5.0 %
Reverse drain end: excess drop 0.885 V over 43 nm, field 0.20 MV/cm
Oxide field 1.59 MV/cm; log10 tunnel transmission -43.6
success
```
